\section*{Levels of parabolic and half-parabolic graded wells}

A graded alloy layer can give an electron a parabolic potential, and a parabola gives equally spaced levels. The eight problems below derive these levels, count them, add a hard wall and an electric field, and end with a half-parabolic InGaAs/InAlAs well.

\textbf{Conventions.} The growth axis is $z$. The electron has charge $-e$ with $e>0$ and one effective mass $m$, taken as the same at every composition. The in-plane momentum is zero. Energies are counted from the conduction-band edge at $z=0$. Levels are numbered from $n=0$. A uniform field $F$ along $+z$ adds the potential energy $+eFz$; a negative $F$ points along $-z$.

\subsection*{Problem 1: From composition to frequency}

The alloy is described by its InAlAs fraction $s$, with $s=0$ for pure InGaAs and $s=1$ for pure InAlAs. The band edge is assumed to rise linearly with $s$, by $V_0$ in total. The layer is graded as $s=(2z/L)^2$ for $|z|\le L/2$. Find the oscillator frequency and write the Schr\"odinger equation without units.

\textbf{Solution.} The potential is $V=V_0s$. Setting it equal to the oscillator form gives
\begin{equation}
V_0\left(\frac{2z}{L}\right)^2=\frac12 m\omega^2z^2,
\qquad
\omega=\sqrt{\frac{8V_0}{mL^2}} .
\label{omega}
\end{equation}
The quantum $\hbar\omega$ therefore scales as $1/L$ and as $\sqrt{V_0}$. Now define
\begin{equation}
\ell=\sqrt{\frac{\hbar}{m\omega}},\quad
x=\frac{z}{\ell},\quad
\varepsilon=\frac{E}{\hbar\omega},\quad
v=\frac{V_0}{\hbar\omega}=\frac{L}{\hbar}\sqrt{\frac{mV_0}{8}} .
\label{units}
\end{equation}
Since $\hbar^2/(m\ell^2)=m\omega^2\ell^2=\hbar\omega$, the equation inside the graded layer becomes
\begin{equation}
H\psi=-\frac12\psi''+\frac12x^2\psi=\varepsilon\psi .
\label{scaled}
\end{equation}
The rim of the parabola, where $V=V_0$, lies at $x_r=\sqrt{2v}$. The single number $v$ measures how deep the well is in units of its own quantum.

\subsection*{Problem 2: Levels of the full parabola}

Let the parabola continue without end on both sides. Find the levels and the parity of the states.

\textbf{Solution.} Introduce
\begin{equation}
a=\frac{1}{\sqrt2}\left(x+\frac{d}{dx}\right),\qquad
a^\dagger=\frac{1}{\sqrt2}\left(x-\frac{d}{dx}\right).
\end{equation}
Because $\frac{d}{dx}x-x\frac{d}{dx}=1$, these operators obey
\begin{equation}
aa^\dagger-a^\dagger a=1,\qquad H=a^\dagger a+\frac12 .
\end{equation}
It follows that $Ha=a(H-1)$. If $\psi$ is an eigenstate at $\varepsilon$, then $a\psi$ is either zero or an eigenstate at $\varepsilon-1$.

For a normalized $\psi$ the squared norm of $a\psi$ is $\varepsilon-\frac12$, which cannot be negative. Repeated lowering must therefore end, and it ends when a state with $\varepsilon=\frac12$ is mapped to zero. Every level thus lies a whole number of steps above $\frac12$.

The equation $au_0=0$ has the normalized solution $u_0=\pi^{-1/4}e^{-x^2/2}$, so the lowest level exists. The operator $a^\dagger$ raises the energy by one step, and $a^\dagger u_n$ has squared norm $n+1$, which is never zero. All steps are present:
\begin{equation}
E_n=\left(n+\frac12\right)\hbar\omega,\qquad n=0,1,2,\dots
\label{full}
\end{equation}
Both terms of $a^\dagger$ turn an even function into an odd one and the reverse. Since $u_0$ is even, $u_n$ has parity $(-1)^n$. The first two odd states are
\begin{equation}
u_1=\sqrt2\,x\,u_0,\qquad u_3=\frac{2x^3-3x}{\sqrt3}\,u_0 .
\label{odd}
\end{equation}

\subsection*{Problem 3: How many levels fit below the rim}

The grading stops at $|z|=L/2$, and pure InAlAs follows on both sides, so that $V=V_0$ there. How many bound levels can be counted on?

\textbf{Solution.} First count the levels of the endless parabola that lie below $V_0$. The condition $n+\frac12<v$ is met by
\begin{equation}
N=\left\lceil v-\frac12\right\rceil,\qquad
v-\frac12\le N<v+\frac12
\end{equation}
values of $n$ when $v>\frac12$. The count is thus $V_0/(\hbar\omega)$ to within one half.

Next compare the two potentials. The capped well equals the parabola inside the layer and lies below it outside. By the min-max principle, lowering a potential cannot raise any level. Each of the $N$ levels therefore has a partner in the capped well that lies no higher, and so below $V_0$. The capped well binds at least $N$ levels.

\subsection*{Problem 4: A hard wall at the center}

Put an impenetrable wall at $z=0$ and keep the endless parabola for $z>0$. Which levels remain?

\textbf{Solution.} The wall demands $\psi(0)=0$. Take a solution on $x>0$ with this property and continue it to $x<0$ by $\psi(-x)=-\psi(x)$. The value and the slope are continuous at $x=0$, and the parabola is even, so the continued function solves the full problem. Conversely, every odd state of the full problem vanishes at $x=0$ and solves the half problem. The half well keeps the odd states and no others:
\begin{equation}
E^{\rm h}_n=\left(2n+\frac32\right)\hbar\omega,\qquad n=0,1,2,\dots
\label{half}
\end{equation}
The spacing has doubled to $2\hbar\omega$. The normalized half-well states are $\varphi_n=\sqrt2\,u_{2n+1}$ on $x>0$, where the factor $\sqrt2$ makes up for the lost half of the norm.

The condition $2n+\frac32<v$ gives the number of these levels below the rim,
\begin{equation}
N^{\rm h}=\left\lceil \frac v2-\frac34\right\rceil
\qquad\text{for } v>\frac32 .
\label{count}
\end{equation}
This is about half the count of the full well with the same $\omega$.

\subsection*{Problem 5: A uniform field in the full parabola}

Add $eFz$ to the endless parabola of Problem 2. How do the levels and their spacings move?

\textbf{Solution.} Complete the square:
\begin{equation}
\frac12m\omega^2z^2+eFz
=\frac12m\omega^2(z+z_F)^2-\frac{(eF)^2}{2m\omega^2},
\qquad z_F=\frac{eF}{m\omega^2}.
\label{square}
\end{equation}
The right side is the same parabola, moved by $-z_F$ along the axis and lowered by a constant. The kinetic energy does not depend on where the origin lies. Every level therefore shifts by
\begin{equation}
\Delta E=-\frac{(eF)^2}{2m\omega^2}=-\frac{(eFL)^2}{16V_0}.
\label{stark}
\end{equation}
The shift is the same for all $n$, so the field leaves every transition energy of the full parabola unchanged. The shift is also the same for both directions of the field.

\subsection*{Problem 6: The same field in the half-parabola}

Add $eFz$ to the half well of Problem 4. Does the common shift survive? Find the shifts of the two lowest levels to first order in $F$.

\textbf{Solution.} Equation \eqref{square} still holds for $z>0$, but the wall stays at $z=0$ while the center of the parabola moves to $-z_F$. The wall no longer sits at the center, so the symmetry argument of Problem 4 fails, and with it the common shift.

First-order perturbation theory gives the shift $eF\ell\,\langle x\rangle_n$, where the mean position is taken in the state $\varphi_n$. From \eqref{odd} the densities on $x>0$ are
\begin{equation}
\varphi_0^2=\frac{4x^2}{\sqrt\pi}\,e^{-x^2},\qquad
\varphi_1^2=\frac{2(2x^3-3x)^2}{3\sqrt\pi}\,e^{-x^2}.
\end{equation}
With $\int_0^\infty x^{2k+1}e^{-x^2}dx=k!/2$ the mean positions are
\begin{equation}
\langle x\rangle_0=\frac{4}{\sqrt\pi}\cdot\frac12=\frac{2}{\sqrt\pi},
\qquad
\langle x\rangle_1=\frac{2}{3\sqrt\pi}\left(12-12+\frac92\right)=\frac{3}{\sqrt\pi}.
\label{means}
\end{equation}
The level shifts and the change of the lowest transition energy are, to first order,
\begin{equation}
\Delta E^{\rm h}_0=\frac{2eF\ell}{\sqrt\pi},\qquad
\Delta E^{\rm h}_1=\frac{3eF\ell}{\sqrt\pi},\qquad
\Delta(E^{\rm h}_1-E^{\rm h}_0)=\frac{eF\ell}{\sqrt\pi}.
\label{tuning}
\end{equation}
The wall turns a quadratic, common shift into a linear one that differs from level to level. A positive $F$ presses the electron against the wall and widens the transition; a negative $F$ narrows it.

The state $\varphi_0$ also serves as a trial function for the ground level in the field. The variational principle then shows that the true ground level never lies above $\frac32\hbar\omega+2eF\ell/\sqrt\pi$, for either sign of $F$.

\subsection*{Problem 7: A wall of finite height}

Replace the hard wall by pure InAlAs for $z<0$, and end the grading at $z=L/2$ with pure InAlAs beyond. The potential is then $V_0$ on both outer sides. Derive the level condition at zero field.

\textbf{Solution.} Outside the graded layer the decaying solutions are $e^{\kappa x}$ on the left and $e^{-\kappa x}$ on the right, with $\kappa=\sqrt{2v-2\varepsilon}$. Inside, write $\psi=e^{-x^2/2}w$. Equation \eqref{scaled} becomes $w''-2xw'+(2\varepsilon-1)w=0$, which is Kummer's equation in the variable $x^2$. With Kummer's function $M(\alpha;\beta;t)$, an even and an odd solution are
\begin{align}
g(x)&=e^{-x^2/2}\,M\!\left(\tfrac14-\tfrac{\varepsilon}{2};\tfrac12;x^2\right),\\
f(x)&=x\,e^{-x^2/2}\,M\!\left(\tfrac34-\tfrac{\varepsilon}{2};\tfrac32;x^2\right).
\end{align}
They satisfy $g(0)=1$, $g'(0)=0$, $f(0)=0$ and $f'(0)=1$. Since $m$ is uniform, $\psi$ and $\psi'$ are continuous at both interfaces. Matching at $x=0$ to $e^{\kappa x}$ requires $\psi(0)=1$ and $\psi'(0)=\kappa$, so $\psi=g+\kappa f$ inside. Matching at the rim requires $\psi'=-\kappa\psi$, which gives
\begin{equation}
g'(x_r)+\kappa g(x_r)+\kappa\left[f'(x_r)+\kappa f(x_r)\right]=0,
\qquad x_r=\sqrt{2v}.
\label{match}
\end{equation}
The derivatives follow from $dM(\alpha;\beta;t)/dt=(\alpha/\beta)\,M(\alpha+1;\beta+1;t)$. The roots $\varepsilon<v$ are the bound levels.

This potential nowhere exceeds that of the hard-wall half-parabola. By the min-max principle each level lies no higher than its hard-wall partner, and at least $N^{\rm h}$ levels are bound.

\subsection*{Problem 8: A half-parabolic InGaAs/InAlAs well}

A half well is graded from InGaAs at $z=0$ to InAlAs at $z=L/2=$ 20 nm. The model assumes an effective mass of 0.045 free-electron masses and a band-edge rise of $V_0=$ 0.5 eV. Find (a) the hard-wall levels and their number, (b) the levels with InAlAs on both sides, and (c) the effect of a field of 20000 V/cm on the lowest transition of the hard-wall model.

\textbf{Solution.} (a) The full width that enters \eqref{omega} is twice the graded length, $L=$ 40.0 nm. Equations \eqref{omega} and \eqref{units} give
\begin{center}
$\hbar\omega=$ 65.1 meV, \quad $\ell=$ 5.10 nm, \quad $v=$ 7.68.
\end{center}
By \eqref{count} the number of hard-wall levels below the rim is 4. The highest of them lies 12.0 meV below the rim. The lowest transition energy is $2\hbar\omega=$ 130 meV.

(b) The four lowest roots of \eqref{match}, multiplied by $\hbar\omega$, stand beside the hard-wall levels of \eqref{half}:
\begin{center}
\begin{tabular}{ccc}
\hline
$n$ & hard wall (meV) & InAlAs on both sides (meV)\\
\hline
0 & 97.6 & 80.0\\
1 & 228 & 199\\
2 & 358 & 319\\
3 & 488 & 436\\
\hline
\end{tabular}
\end{center}
All four levels drop, as the min-max principle requires. The lowest transition energy falls from 130 meV to 119 meV, a reduction of 8.4 percent. 

(c) Equation \eqref{tuning} gives the first-order shifts of the hard-wall model:
\begin{center}
$\Delta E^{\rm h}_0=$ 11.5 meV, \quad
$\Delta E^{\rm h}_1=$ 17.3 meV.
\end{center}
The transition energy rises by 5.76 meV. Reversing the field lowers it by the same amount to this order. In an endless full parabola with the same $\omega$, equation \eqref{stark} would shift every level by −0.800 meV and the transition energy not at all. The linear tuning of the half well is thus the work of the wall.